# Emission and Drift-Diffusion Terms in Zero-Bias Contact Resistivity: test program

```python
"""
Zero-bias specific contact resistivity in thermionic-emission-diffusion theory.
Result under test:
    rho_c = rho_TE + rho_DD
    rho_TE = Vt exp(phi/Vt) / (q Nc vR)        emission over the barrier
    rho_DD = L exp(phi/Vt) / (q mu Nc)         drift-diffusion in the layer
    rho_DD > rho_TE  when  mu < mu_star = vR L / Vt
Symbols: phi barrier (V), Vt = kT/q, Nc effective density of states,
vR emission velocity, mu mobility, Vd band bending, W depletion width,
L = integral of exp((psi - psi_top)/Vt) over the layer, psi band edge (V).
Internal units are SI; printed units are those of device engineering.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import dawsn

q, k, hbar, h_planck = sc.e, sc.k, sc.hbar, sc.h
mass = 0.34 * sc.m_e
eps_r = 12.0
eps = eps_r * sc.epsilon_0
T0, N0, phi0, mu0 = 300.0, 1e22, 0.50, 10e-4
OHM_CM2 = 1e4      # ohm m^2 -> ohm cm^2
MOB = 1e4          # m^2/Vs -> cm^2/Vs


def contact(T=T0, N=N0, phi=phi0, mu=mu0):
    """Closed formulas for a parabolic depletion barrier."""
    Vt = k * T / q
    Nc = 2 * (mass * k * T / (2 * np.pi * hbar**2))**1.5
    vR = np.sqrt(k * T / (2 * np.pi * mass))
    Vd = phi - Vt * np.log(Nc / N)
    W = np.sqrt(2 * eps * Vd / (q * N))
    b = Vd / Vt
    L = W * dawsn(np.sqrt(b)) / np.sqrt(b)
    boltz = np.exp(phi / Vt)
    return dict(Vt=Vt, Nc=Nc, vR=vR, Vd=Vd, W=W, b=b, L=L, F=2 * Vd / W,
                te=Vt * boltz / (q * Nc * vR), dd=L * boltz / (q * mu * Nc),
                mu_star=vR * L / Vt)


c = contact()
Vt, Nc, vR, Vd, W, L, F = (c[s] for s in ("Vt", "Nc", "vR", "Vd", "W", "L", "F"))
n_metal = Nc * np.exp(-phi0 / Vt)
total = c["te"] + c["dd"]


def fd_current(V, mu, frozen=False):
    """Finite-difference continuity equation with an emission boundary.
    frozen=True keeps the zero-bias barrier shape and raises the bulk
    quasi-Fermi level instead."""
    points = 4001
    top = Vd if frozen else Vd - V
    width = np.sqrt(2 * eps * top / (q * N0))
    x = np.linspace(0, width, points)
    psi = top * (1 - x / width)**2
    step = x[1]
    slope = np.diff(psi) / step
    left = mu * (-Vt / step + slope / 2)
    right = mu * (Vt / step + slope / 2)
    ab = np.zeros((3, points))
    ab[0, 1:] = right
    ab[1, 0] = left[0] - vR
    ab[1, 1:-1] = left[1:] - right[:-1]
    ab[1, -1] = 1.0
    ab[2, :-2] = -left[:-1]
    rhs = np.zeros(points)
    rhs[0] = -vR * n_metal
    rhs[-1] = N0 * np.exp(V / Vt) if frozen else N0
    density = solve_banded((1, 1), ab, rhs)
    return q * vR * (density[0] - n_metal)


def fd_resistivity(mu, frozen=False, dV=5e-4):
    return 2 * dV / (fd_current(dV, mu, frozen) - fd_current(-dV, mu, frozen))


# Emission velocity, density of states and Richardson constant by quadrature
v_unit = np.sqrt(k * T0 / mass)
flux = quad(lambda u: u * np.exp(-u * u / 2), 0, 12)[0]
norm = quad(lambda u: np.exp(-u * u / 2), -12, 12)[0]
vR_quad = v_unit * flux / norm
dos = (2 * mass * k * T0)**1.5 / (2 * np.pi**2 * hbar**3)
Nc_quad = dos * quad(lambda t: 2 * t * t * np.exp(-t * t), 0, 12)[0]
A_star = 4 * np.pi * q * mass * k**2 / h_planck**3
assert abs(vR_quad / vR - 1) < 1e-8
assert abs(Nc_quad / Nc - 1) < 1e-8
assert abs(q * Nc_quad * vR_quad / (A_star * T0**2) - 1) < 1e-7
te_richardson = k * np.exp(phi0 / Vt) / (q * A_star * T0)
assert abs(te_richardson / c["te"] - 1) < 1e-7

# Drift-diffusion term as series resistance of the equilibrium layer
series = W * quad(lambda s: np.exp(Vd * (1 - s)**2 / Vt), 0, 1,
                  epsabs=0, epsrel=1e-10)[0] / (q * mu0 * N0)
assert abs(series / c["dd"] - 1) < 1e-7
assert abs(L * F / Vt - 1 - 1 / (2 * c["b"])) < 1.5 / c["b"]**2

# The sum against the numerical transport solution, over the mobility range
sweep = []
for mu_cm in (1.0, 10.0, 100.0, 1000.0):
    p = contact(mu=mu_cm / MOB)
    numeric = fd_resistivity(mu_cm / MOB)
    assert abs(numeric / (p["te"] + p["dd"]) - 1) < 1e-3
    sweep.append((mu_cm, p["dd"], p["te"] + p["dd"], numeric))
at_crossover = fd_resistivity(c["mu_star"])
assert abs(at_crossover / (2 * te_richardson) - 1) < 1e-3

# Bias dependence of the barrier shape: absent at zero bias, present beyond
slope_ratio = fd_resistivity(mu0, True) / fd_resistivity(mu0)
assert abs(slope_ratio - 1) < 1e-3
shape_effect = fd_current(0.1, mu0) / fd_current(0.1, mu0, True)
assert shape_effect < 0.95

# Mean-free-path form of the criterion
speed_num = quad(lambda u: u**3 * np.exp(-u * u / 2), 0, 12)[0]
speed_den = quad(lambda u: u**2 * np.exp(-u * u / 2), 0, 12)[0]
mean_free_path = mu0 * mass / q * v_unit * speed_num / speed_den
assert abs(2 * L / (np.pi * mean_free_path) / (c["dd"] / c["te"]) - 1) < 1e-7


# Neglected effect: image force; layer integral taken from the metal surface
def with_image(eps_image):
    x = np.linspace(W * 1e-5, W, 200001)
    psi = Vd * (1 - x / W)**2 - q / (16 * np.pi * eps_image * x)
    lowering = Vd - psi.max()
    y = np.exp(psi / Vt)
    integral = np.sum((y[1:] + y[:-1]) / 2) * (x[1] - x[0])
    return lowering, c["te"] * np.exp(-lowering / Vt), integral / (q * mu0 * N0)


low_s, te_s, dd_s = with_image(eps)
low_f, te_f, dd_f = with_image(4.0 * sc.epsilon_0)


# Neglected effect: tunnelling below the top of the sharp barrier (WKB)
def wkb_exponent(depth):
    a = np.sqrt(1 - depth / Vd)
    r = np.sqrt(1 - a * a)
    return W * np.sqrt(2 * mass * q * Vd) / hbar * (r - a * a * np.log((1 + r) / a))


d_test = 0.1
a_test = np.sqrt(1 - d_test / Vd)
direct = 2 * quad(lambda x: np.sqrt(2 * mass * q * max(
    Vd * (1 - x / W)**2 - Vd + d_test, 0.0)) / hbar, 0, W * (1 - a_test))[0]
assert abs(direct / wkb_exponent(d_test) - 1) < 1e-5
depth = np.linspace(1e-9, Vd * 0.999, 40001)
weight = np.exp(depth / Vt - wkb_exponent(depth))
d_step = depth[1] - depth[0]
tunnel = np.sum((weight[1:] + weight[:-1]) / 2) * d_step / Vt
tunnel_length = np.sum(weight * W * (1 - np.sqrt(1 - depth / Vd))) / weight.sum()


# Neglected effect: free-carrier tail in Poisson's equation, bulk part removed
def field(psi):
    return np.sqrt(2 * q * N0 / eps * (psi + Vt * np.expm1(-psi / Vt)))


p_test, dp = 0.05, 1e-5
charge = eps * (field(p_test + dp)**2 - field(p_test - dp)**2) / (4 * dp)
assert abs(charge / (q * N0 * (1 - np.exp(-p_test / Vt))) - 1) < 1e-5
dd_poisson = quad(lambda p: np.expm1(p / Vt) / field(p), 1e-6, Vd,
                  epsabs=0, epsrel=1e-8, limit=200)[0] / (q * mu0 * N0)

# Other neglected effects
sigma = 0.03
patches = quad(lambda z: np.exp(-z * z / 2 - sigma * z / Vt), -12, 12)[0] / norm
degeneracy = N0 / (np.sqrt(8) * Nc)
film = 300e-9
bulk = film / (q * mu0 * N0)
hot = contact(T=350.0)

print(f"effective mass                    {mass/sc.m_e:.2f} m0")
print(f"relative permittivity             {eps_r:.1f}")
print(f"donor density                     {N0*1e-6:.2e} cm^-3")
print(f"barrier height                    {phi0:.3f} V")
print(f"mobility                          {mu0*MOB:.1f} cm2/Vs")
print(f"temperature                       {T0:.0f} K")
print(f"thermal voltage                   {Vt*1e3:.3f} mV")
print(f"effective density of states Nc    {Nc*1e-6:.3e} cm^-3")
print(f"Richardson constant A*            {A_star*1e-4:.2f} A/cm2K2")
print(f"emission velocity vR              {vR*100:.3e} cm/s")
print(f"band bending Vd                   {Vd:.4f} V")
print(f"b = Vd/Vt                         {c['b']:.3f}")
print(f"depletion width W                 {W*1e9:.1f} nm")
print(f"interface field Fm                {F/100:.3e} V/cm")
print(f"length L                          {L*1e9:.3f} nm")
print(f"large-b estimate Vt/Fm            {Vt/F*1e9:.3f} nm")
print(f"diffusion velocity vD             {mu0*Vt/L*100:.3e} cm/s")
print(f"emission term rho_TE              {c['te']*OHM_CM2:.4f} ohm cm2")
print(f"drift-diffusion term rho_DD       {c['dd']*OHM_CM2:.3f} ohm cm2")
print(f"sum rho_c                         {total*OHM_CM2:.3f} ohm cm2")
print(f"ratio rho_DD/rho_TE               {c['dd']/c['te']:.3f}")
print(f"crossover mobility mu*            {c['mu_star']*MOB:.1f} cm2/Vs")
print(f"estimate vR/Fm                    {vR/F*MOB:.1f} cm2/Vs")
print(f"numerical rho_c at mu*            {at_crossover*OHM_CM2:.4f} ohm cm2")
print(f"mean free path                    {mean_free_path*1e9:.3f} nm")
print("mobility cm2/Vs; rho_DD, sum, numerical rho_c in ohm cm2:")
for m_cm, dd, tot, num in sweep:
    print(f"  {m_cm:7.1f} {dd*OHM_CM2:10.4f} {tot*OHM_CM2:10.4f} {num*OHM_CM2:10.4f}")
for N_cm in (1e15, 1e16, 1e17):
    print(f"mu* at donors {N_cm:.0e} cm^-3       "
          f"{contact(N=N_cm*1e6)['mu_star']*MOB:.1f} cm2/Vs")
print(f"slope ratio, frozen/moving shape  {slope_ratio:.5f}")
print(f"J moving/frozen shape at 0.1 V    {shape_effect:.3f}")
print("Neglected effects:")
print(f"image lowering, permittivity 12   {low_s*1e3:.1f} mV")
print(f"  rho_TE, rho_DD then             {te_s*OHM_CM2:.3f}, {dd_s*OHM_CM2:.3f} ohm cm2")
print(f"image lowering, permittivity 4    {low_f*1e3:.1f} mV")
print(f"  rho_TE, rho_DD then             {te_f*OHM_CM2:.3f}, {dd_f*OHM_CM2:.3f} ohm cm2")
print(f"WKB tunnel/over-barrier emission  {tunnel:.3f}")
print(f"mean tunnelling length            {tunnel_length*1e9:.2f} nm")
print(f"rho_DD with free-carrier tail     {dd_poisson*OHM_CM2:.3f} ohm cm2")
print(f"rho_c with emission term halved   {(c['te']/2+c['dd'])*OHM_CM2:.3f} ohm cm2")
print(f"barrier spread (std. deviation)   {sigma*1e3:.0f} mV")
print(f"  conductance gain, L held fixed  {patches:.3f}")
print(f"degeneracy correction N/(8^.5 Nc) {degeneracy:.2e}")
print(f"resistance of {film*1e9:.0f} nm undepleted   {bulk*OHM_CM2:.2e} ohm cm2")
print(f"rho_c at 350 K                    {(hot['te']+hot['dd'])*OHM_CM2:.3f} ohm cm2")
print(f"ratio rho_DD/rho_TE at 350 K      {hot['dd']/hot['te']:.3f}")
print("all assertions hold")
```

Running it gives:

```
effective mass                    0.34 m0
relative permittivity             12.0
donor density                     1.00e+16 cm^-3
barrier height                    0.500 V
mobility                          10.0 cm2/Vs
temperature                       300 K
thermal voltage                   25.852 mV
effective density of states Nc    4.975e+18 cm^-3
Richardson constant A*            40.86 A/cm2K2
emission velocity vR              4.613e+06 cm/s
band bending Vd                   0.3395 V
b = Vd/Vt                         13.131
depletion width W                 212.2 nm
interface field Fm                3.200e+04 V/cm
length L                          8.432 nm
large-b estimate Vt/Fm            8.080 nm
diffusion velocity vD             3.066e+05 cm/s
emission term rho_TE              1.7644 ohm cm2
drift-diffusion term rho_DD       26.550 ohm cm2
sum rho_c                         28.314 ohm cm2
ratio rho_DD/rho_TE               15.048
crossover mobility mu*            150.5 cm2/Vs
estimate vR/Fm                    144.2 cm2/Vs
numerical rho_c at mu*            3.5286 ohm cm2
mean free path                    0.357 nm
mobility cm2/Vs; rho_DD, sum, numerical rho_c in ohm cm2:
      1.0   265.4986   267.2630   267.2531
     10.0    26.5499    28.3143    28.3132
    100.0     2.6550     4.4194     4.4192
   1000.0     0.2655     2.0299     2.0298
mu* at donors 1e+15 cm^-3       529.7 cm2/Vs
mu* at donors 1e+16 cm^-3       150.5 cm2/Vs
mu* at donors 1e+17 cm^-3       43.6 cm2/Vs
slope ratio, frozen/moving shape  1.00000
J moving/frozen shape at 0.1 V    0.831
Neglected effects:
image lowering, permittivity 12   19.5 mV
  rho_TE, rho_DD then             0.829, 19.065 ohm cm2
image lowering, permittivity 4    33.7 mV
  rho_TE, rho_DD then             0.479, 13.125 ohm cm2
WKB tunnel/over-barrier emission  0.381
mean tunnelling length            2.09 nm
rho_DD with free-carrier tail     27.734 ohm cm2
rho_c with emission term halved   27.432 ohm cm2
barrier spread (std. deviation)   30 mV
  conductance gain, L held fixed  1.961
degeneracy correction N/(8^.5 Nc) 7.11e-04
resistance of 300 nm undepleted   1.87e-03 ohm cm2
rho_c at 350 K                    1.755 ohm cm2
ratio rho_DD/rho_TE at 350 K      17.390
all assertions hold
```
